# At what supply voltage does 77 K logic repay its refrigeration?

**Question.** A logic circuit at 300 K runs from a 0.70 V supply. The same circuit is cooled to 77 K, and the work of an ideal refrigerator is charged to its energy account. How far must the supply voltage fall before a switching cycle costs no more than it did at room temperature, and how does the answer scale with temperature and with the quality of the refrigerator?

**Answer.** The account has two entries: the electrical energy that the circuit turns into heat, and the work needed to lift that heat from 77 K to 300 K. Each can be found without knowing much about the transistor. The transistor matters afterwards, when one asks whether the circuit still works at the lower voltage.

### The energy of one switching cycle

Let a node drive a constant capacitance $C$. In one full cycle the node rises from 0 to $V$ through a pull-up transistor and returns to 0 through a pull-down transistor. During the rise the supply delivers charge $CV$ at the fixed potential $V$, so its energy is

$$E=V\int i\,dt=V\,(CV)=CV^2 .$$

The capacitor then stores

$$\int_0^V Cv\,dv=\tfrac12 CV^2 ,$$

and the other half has become heat in the pull-up transistor. On discharge the stored half becomes heat in the pull-down transistor, and nothing returns to the supply. The current law has not entered: it sets how long the swing takes, not what a completed swing costs.

With $C=1$ fF and $V_h=0.70$ V, the cycle at 300 K costs $1\times0.70^2=0.49$ fJ. Integrating the charging and discharging equations in time, with the transistor law given below, yields 0.245 fJ in each transistor, as it should.

Leakage is taken up later. So is the short-circuit current that flows while both transistors conduct. Losses in voltage conversion and heat conducted down the wires are left out throughout. All switching heat is taken to appear at the cold stage.

### The work of refrigeration

Let the refrigerator absorb heat $Q_c$ at $T_c$, receive work $W$, and reject heat $Q_h$ at $T_h$. After a whole number of its own cycles its energy and entropy are unchanged. Energy conservation gives $Q_h=Q_c+W$. The hot surroundings gain entropy $Q_h/T_h$ and the cold stage loses $Q_c/T_c$, so the second law requires

$$\frac{Q_c+W}{T_h}-\frac{Q_c}{T_c}\ge 0
\quad\Longrightarrow\quad
W\ge Q_c\left(\frac{T_h}{T_c}-1\right).$$

Equality holds for a reversible machine, the Carnot refrigerator. Between 77 K and 300 K it needs 2.896 J of work per joule removed.

The heat $Q_c=CV_c^2$ was itself supplied as electrical energy, so it must be counted along with $W$:

$$E_{\rm total}=Q_c+W=CV_c^2\left[1+\frac{T_h}{T_c}-1\right]=CV_c^2\,\frac{T_h}{T_c}.$$

Each joule spent on the cold chip therefore costs 3.896 J in all. If the voltage were left at 0.70 V, cooling would nearly quadruple the switching energy.

### Break-even

Setting the cold total equal to the hot energy, with the same $C$, gives

$$CV_c^2\,\frac{T_h}{T_c}=CV_h^2
\quad\Longrightarrow\quad
\boxed{\frac{V_c}{V_h}=\sqrt{\frac{T_c}{T_h}}}=\sqrt{\frac{77}{300}}=0.507 .$$

The voltage must fall to about 51 percent of its original value, which is a reduction of about 49 percent. Here the supply becomes $0.507\times0.70=0.355$ V. The chip then dissipates 0.126 fJ per cycle and the refrigerator consumes 0.364 fJ, which together make 0.49 fJ. Most of the energy is now spent outside the chip.

The square root arises because switching energy is quadratic in voltage while the total cost per joule of chip heat, $T_h/T_c$, is inversely proportional to $T_c$. As $T_c\to T_h$ the ratio tends to one, since removing the heat then needs no work. As $T_c\to0$ it tends to zero, because the work per joule removed grows without limit.

The natural voltage scale of a transistor, $\phi=kT/q$, falls faster, in proportion to $T$. Along the break-even line $V/\phi$ therefore grows as $T^{-1/2}$: it is $700/25.85\approx27$ at 300 K and $355/6.635\approx53$ at 77 K. Measured against thermal energy, the cold circuit has room to go below break-even.

### Can the transistor still switch?

Take a long-channel current law that joins weak and strong inversion. With the source grounded,

$$I=2n\beta\phi^2\left[F\!\left(\frac{V_G-V_T}{n\phi}\right)-F\!\left(\frac{V_G-V_T}{n\phi}-\frac{V_D}{\phi}\right)\right],$$

$$F(x)=\ln^2\!\left(1+e^{x/2}\right).$$

Here $V_T$ is the threshold voltage, $n=1.1$ the slope factor and $\beta=1$ mA/V² the gain. Both $n$ and $\beta$ are held fixed on cooling. For large negative $x$, $F\approx e^x$; for large positive $x$, $F\approx x^2/4$. When the drain term is negligible, the two limits are

$$I\approx2n\beta\phi^2e^{(V_G-V_T)/n\phi},\qquad
I\approx\frac{\beta(V_G-V_T)^2}{2n}.$$

The first limit gives a subthreshold swing, the gate voltage per decade of current, of $n\phi\ln10$. It falls from 65.5 to 16.8 mV per decade, so a much lower threshold can hold the same off-current. Equating the off-currents at $V_G=0$ and cancelling $2n\beta$,

$$\phi_h^2e^{-V_{Th}/n\phi_h}=\phi_c^2e^{-V_{Tc}/n\phi_c}.$$

Taking logarithms and solving for the cold threshold,

$$V_{Tc}=n\phi_c\left[\frac{V_{Th}}{n\phi_h}+2\ln\frac{\phi_c}{\phi_h}\right].$$

For $V_{Th}=0.30$ V this is $7.30\,\text{mV}\times(10.55-2.72)=57$ mV. The off-current is 38 pA in both cases.

The delay, taken as the time to discharge the node from $V$ to $V/2$ with the gate at $V$, is

$$t=\int_{V/2}^{V}\frac{C\,dv}{I(V,v)}\approx\frac{CV/2}{\beta(V-V_T)^2/2n}
=\frac{nCV}{\beta(V-V_T)^2}.$$

The approximation uses the saturated current throughout. It gives 4.8 ps for the hot circuit and 4.4 ps for the cold one; the full law gives 4.82 and 4.51 ps. With these voltages, and with $\beta$ and $C$ unchanged, the retuned circuit at break-even is about as fast as the original.

That conclusion depends on the threshold. If it stays at 0.30 V, only 55 mV of overdrive remains and the delay is 129 ps. Thresholds also tend to rise on cooling. With a rough rise of 0.15 V the threshold lies above the supply, the transistor never leaves weak inversion, and the delay becomes 0.87 ms. The energy balance is still satisfied, but the circuit is useless as fast logic.

### How the answer scales with a real refrigerator

Suppose the refrigerator reaches a fraction $\eta$ of Carnot performance, so that it needs $1/\eta$ times the ideal work. The total cost per joule of chip heat is then $1+(T_h/T_c-1)/\eta$, and

$$\frac{V_c}{V_h}=\left[1+\frac{1}{\eta}\left(\frac{T_h}{T_c}-1\right)\right]^{-1/2}.$$

For a rough $\eta=0.20$ the cost is $1+2.896/0.20=15.48$. The ratio drops to 0.254 and the supply to 0.178 V. With the threshold still at 57 mV the delay is 13.5 ps, nearly three times the hot value. This is the largest correction to the break-even voltage among those estimated here.

Temperature differences across heat exchangers matter less. If an otherwise ideal machine must work between 70 K and 310 K, the break-even supply is $0.70\sqrt{70/310}=0.333$ V.

A second way of scaling shows what refrigerator is good enough. Let supply and threshold both be reduced in proportion to temperature, and write $r=T_c/T_h$. The chip energy falls by $r^2$, so the total cost relative to the hot circuit is

$$r^2\left[1+\frac1\eta\left(\frac1r-1\right)\right]=r^2+\frac{r(1-r)}{\eta}.$$

For this not to exceed one,

$$\frac{r(1-r)}{\eta}\le1-r^2=(1-r)(1+r)
\quad\Longrightarrow\quad
\eta\ge\frac{r}{1+r}.$$

At 77 K the requirement is $\eta\ge0.257/1.257=0.204$. The assumed refrigerator just misses it, which is why its break-even ratio, 0.254, lies so close to $r=0.257$. With an ideal refrigerator the total cost would fall to $r$, about 26 percent of the hot value.

The price is speed. When all voltages scale with $\phi$, the current law gives $I\propto\phi^2$, so $t\propto C\phi/\phi^2\propto1/T$. The cold circuit is then 3.9 times slower at fixed $\beta$ and $C$.

### What else moves the voltage

**Leakage.** If each node completes a cycle every 10 ns, the hot leakage energy is 0.00027 fJ. Keeping the same off-current in the cold lowers the break-even supply by about 0.1 mV. The sign is negative because cold leakage also carries the refrigeration overhead. Leakage is negligible here, but it would equal the hot switching energy for a node that cycles once in 18 µs.

**Short-circuit current.** With the threshold lowered to 57 mV, both transistors of a cold inverter conduct over about two thirds of the input swing. In a chain of identical inverters this adds about 3 percent to the cold switching energy, but less than 0.1 percent to the hot one. The break-even supply falls by about 5 mV. Slower input edges would make the loss larger.

**Channel charge.** Part of a real load is transistor channel, which takes up charge mainly above threshold. The supply energy is then $V[Q(V)-Q(0)]$, by the same argument as before. Let 0.30 fF be of this kind, and keep the total hot charge at 0.70 fC. The fixed part is $(0.70-0.30\times0.40)/0.70=0.829$ fF, and break-even requires, in fF, V and fJ,

$$V\,[0.829V+0.30(V-0.057)]=0.126 .$$

The solution is $V=0.341$ V, about 4 percent below the constant-load result. The lower threshold lets channel charge form over more of the cold swing.

**Threshold control.** In weak inversion a threshold lowered by $\Delta$ multiplies the off-current by about $e^{\Delta/n\phi}$. An error of 20 mV gives a factor of 2 at 300 K but 15 at 77 K. The drain voltage also lowers the barrier in a short transistor. At a rough 50 mV per volt, the factors are 3.4 for the hot circuit and 11 for the cold one, even though the cold drain voltage is halved. The steep swing that permits a low threshold also magnifies its errors.

**Tunnelling.** Consider a parabolic barrier of height $B=qV_{Tc}/n=51.9$ meV across a 20 nm gate, with source and drain at the same potential. For an electron of mass $m$ at energy $\delta$ below the top, the turning points are $\pm x_0$, with $x_0=(L/2)\sqrt{\delta/B}$, and the tunnelling exponent is

$$\frac{2}{\hbar}\int_{-x_0}^{x_0}\!\sqrt{2m\delta\left(1-\frac{x^2}{x_0^2}\right)}\,dx
=\frac{\pi x_0\sqrt{2m\delta}}{\hbar}=a\delta,
\qquad a=\frac{\pi L}{2\hbar}\sqrt{\frac{2m}{B}} .$$

An unbounded parabolic barrier transmits a fraction $1/(1+e^{a\delta})$, which is used here as an approximation for the finite one. Weight this with the Boltzmann factor and divide by the classical current over the barrier. With $u=a\delta$ and $b=1/(akT)<1$, and with the energy range extended to infinity,

$$b\int_{-\infty}^{\infty}\frac{e^{bu}}{1+e^u}\,du=\frac{\pi b}{\sin\pi b}.$$

Integration from the source band edge upward gives a factor of 1.54 for the light silicon mass, 0.19 electron masses, and 1.09 for the heavy mass, 0.92. Solving the wave equation for the truncated parabola lowers the light-mass factor to about 1.49. These factors leave out the drain bias of a real off-state, which thins the barrier. With 0.355 V on the drain, solving the wave equation for a parabola of the same height and total length gives about 7 for the light mass and 1.4 for the heavy one. The light-mass result depends strongly on the barrier shape, so 1.54 is not a prediction for a working transistor. What matters is the mass along the channel in the valleys that carry the current. On a (001) surface the lowest valleys have the light mass in every in-plane direction; on a (110) surface their mass depends on the direction of transport.

**Band tails.** Disorder may add states below the band edge with density proportional to $e^{E/w}$, joined to a constant density above it. With Boltzmann filling, the band contributes $kT$ and the tail

$$\int_{-\infty}^0e^{E(1/w-1/kT)}dE=\frac{w\,kT}{kT-w}\qquad(w<kT),$$

both times the same factor. Their sum is larger than the band term by the factor $1/(1-w/kT)$, which is 2.5 for a rough $w=4$ meV. This assumes that tail electrons carry current as well as band electrons do; less mobile ones would add less. If the tail factor and the light-mass tunnelling factor without drain bias multiply, raising the threshold by $7.30\ln(2.5\times1.54)\approx9.8$ mV offsets most of their effect, and the delay becomes 4.8 ps. Full compensation needs between 10 and 11 mV, because a higher parabola of the same length is thinner near its top and lets more electrons tunnel. Drain bias can require a larger rise: about 26 mV to offset the tail together with light-mass tunnelling through the biased parabola described above, or about 18 mV for that tunnelling alone. The corresponding corrections at 300 K are not included.

**Degeneracy.** For a 1 nm oxide, the switched-on channel would hold about $6.4\times10^{12}$ electrons per cm² if filling the band took no gate voltage. Placing them in two light valleys, as on a (001) surface, would need a Fermi energy of 40 meV, some six times $kT$, so Boltzmann statistics fail in the on-state. Raising the Fermi level uses up gate voltage. About 12 percent of the channel charge is lost compared with a Fermi level that stays at the band edge, or about 8 percent compared with Boltzmann filling. With this loss included, the Fermi energy is about 36 meV. These figures treat the channel as a sheet of zero thickness. In silicon the electrons lie on average one to two nanometres below the oxide, which adds a few tenths of a nanometre to the equivalent oxide thickness, so a real channel under a 1 nm oxide holds less charge and has a lower Fermi energy. Filling also occurs at 300 K, and the difference between the two temperatures has not been calculated.

### Beside real transistors

A supply of 0.7 V, a load near 1 fF and a 20 nm gate are roughly in the range of modern silicon fin transistors. A threshold of 57 mV is far below usual values and would require a gate stack designed for cold operation, with tight control of variation. The square-law current is doubtful for so short a gate, where the carrier velocity can saturate. If velocity saturation made the on-current proportional to $V-V_T$ instead, with an unchanged coefficient, the delay would scale as $V/(V-V_T)$: 1.75 for the hot circuit against 1.19 for the cold one. The estimated speed would change, but the ideal break-even voltage would not, because, apart from the small short-circuit loss, the energy of a complete swing does not depend on the current law. Of the assumptions varied here, the ideal refrigerator matters most for that voltage: at 20 percent of Carnot performance the required supply is 0.178 V, half the ideal value of 0.355 V. The remaining figures are in the numerical output below.

## Table of computed values

```
Hot temperature: 300 K
Cold temperature: 77 K
Hot supply: 0.7 V
Load capacitance: 1 fF
Carnot work per heat removed: 2.896
Total work per cold heat: 3.896
Break-even voltage ratio: 0.5066
Voltage reduction: 49.34 %
Break-even supply, formula: 0.3546 V
Break-even supply, simulated: 0.3546 V
Hot energy per cycle: 0.49 fJ
Simulated pull-up heat, hot: 0.245 fJ
Simulated pull-down heat, hot: 0.245 fJ
Cold heat per cycle: 0.1258 fJ
Refrigerator work per cycle: 0.3642 fJ
Slope factor n: 1.1
Transistor gain: 1 mA/V^2
kT/q hot: 25.85 mV
kT/q cold: 6.635 mV
Swing hot: 65.5 mV/decade
Swing cold: 16.8 mV/decade
Threshold hot: 0.3 V
Off-current, both cases: 38.3 pA
Retuned cold threshold: 57 mV
Retuned threshold, formula: 57.1 mV
Half-swing delay hot: 4.82 ps
Delay cold, retuned: 4.51 ps
Delay cold, threshold unchanged: 129 ps
Assumed threshold rise: 0.15 V
Delay cold, risen threshold: 8.7e+08 ps
Cooler fraction of Carnot: 0.2
Total work per heat, real cooler: 15.48
Voltage ratio, real cooler: 0.254
Supply, real cooler: 0.178 V
Delay at that supply: 13.5 ps
Supply, cooler 70 K to 310 K: 0.333 V
Time between cycles: 10 ns
Hot leakage energy per cycle: 0.00027 fJ
Supply shift from leakage: -0.095 mV
Idle time, leakage = switching: 18 us
Channel part of capacitance: 0.3 fF
Supply with channel charge: 0.341 V
Threshold error: 20 mV
Off-current factor, error, hot: 2
Off-current factor, error, cold: 15
Drain-induced lowering: 50 mV/V
Off-current factor, drain, hot: 3.4
Off-current factor, drain, cold: 11
Gate length: 20 nm
Cold off-state barrier: 51.9 meV
Tunnelling factor, mass 0.19: 1.54
Tunnelling factor, mass 0.92: 1.09
Band-tail width: 4 meV
Band-tail off-current factor: 2.5
Threshold rise to offset both: 9.8 mV
Delay with that rise: 4.8 ps
Cold on-state sheet density: 6.4e+12 cm^-2
Cold on-state Fermi energy: 40 meV
Channel charge lost to filling: 12 %
```
